# Why an oxygen-molecule error vanishes at the metal-rich limit

Let the computed energy of the O$_2$ molecule be wrong by $\delta$, while the energies of all solids are right. The formation energy of an oxygen vacancy in a binary oxide is then wrong by $\delta/2$ at the oxygen-rich limit, where the removed atom joins O$_2$ gas. At the metal-rich limit, where the oxide coexists with its metal and both solids are computed by the same method, the error is zero. There the removed atom goes into new oxide, and no O$_2$ molecule takes part in the reaction. Both statements assume that the error does not change which phases are stable.

## Where the removed atom goes

Let the oxide be M$_x$O$_y$, with energy $E_{\rm ox}$ per formula unit. The bulk metal has energy $E_{\rm M}$ per atom and the molecule has energy $E_{{\rm O}_2}$. For a neutral vacancy, define

$$D=E(\text{cell with one vacancy})-E(\text{perfect cell}),\qquad E_f=D+\mu_{\rm O}.$$

The chemical potential $\mu_{\rm O}$ is the energy that a reservoir gains when it takes up the removed atom. $D$ contains solids alone, so an O$_2$ error can enter $E_f$ through $\mu_{\rm O}$ and nowhere else.

Take as reservoir a closed box with $N_{\rm M}$ metal and $N_{\rm O}$ oxygen atoms, in its lowest-energy mixture of phases. Temperature is left out for now, and no other oxide is stable.

If oxygen is in excess, all the metal is bound in $N_{\rm M}/x$ formula units of oxide. These hold $yN_{\rm M}/x$ oxygen atoms, and the rest form molecules:

$$E_{\rm box}=\frac{N_{\rm M}}{x}E_{\rm ox}+\frac12\left(N_{\rm O}-\frac{y}{x}N_{\rm M}\right)E_{{\rm O}_2}.$$

Adding one oxygen atom at fixed $N_{\rm M}$ raises this by

$$\mu_{\rm O}^{\rm rich}=\tfrac12E_{{\rm O}_2}.$$

If metal is in excess, all the oxygen is bound in $N_{\rm O}/y$ formula units. These hold $xN_{\rm O}/y$ metal atoms, and the rest is bulk metal:

$$E_{\rm box}=\frac{N_{\rm O}}{y}E_{\rm ox}+\left(N_{\rm M}-\frac{x}{y}N_{\rm O}\right)E_{\rm M}.$$

One more oxygen atom now gives

$$\mu_{\rm O}^{\rm poor}=\frac{E_{\rm ox}-xE_{\rm M}}{y},$$

which is the energy of the product minus that of the metal in the reaction O + $(x/y)$M → $(1/y)$M$_x$O$_y$. Replacing $E_{{\rm O}_2}$ by $E_{{\rm O}_2}+\delta$ shifts the first result by $\delta/2$ and leaves the second unchanged, as long as the same phases stay stable. For a weakly bound oxide an overbound molecule can make metal plus O$_2$ the lowest mixture, and the box then takes the atom up as gas even with metal in excess.

The same result can also be written as a cancellation of two errors. Define the formation energy of the oxide, negative for a stable one, as

$$\Delta H=E_{\rm ox}-xE_{\rm M}-\frac y2E_{{\rm O}_2}.$$

Solving for $E_{\rm ox}-xE_{\rm M}$ and dividing by $y$ gives

$$\mu_{\rm O}^{\rm poor}=\frac12E_{{\rm O}_2}+\frac{\Delta H}{y}.$$

The first term shifts by $+\delta/2$. The computed $\Delta H$ shifts by $-y\delta/2$, so the second term shifts by $-\delta/2$. The sum does not move. On a plot against $\mu_{\rm O}-E_{{\rm O}_2}/2$, however, the metal-rich end of the axis does move, by $-\delta/2$.

## Numbers in the regime of tin dioxide

Take SnO$_2$, so $x=1$ and $y=2$, with round parameters on an arbitrary energy zero: $E_{{\rm O}_2}=-10$ eV, $E_{\rm Sn}=-4$ eV, $E_{{\rm SnO}_2}=-20$ eV and $D=8.5$ eV. Then $\Delta H=-20+4+10=-6$ eV. SnO is given the energy $-11.9$ eV. An equal mixture of Sn and SnO$_2$ has $(-4-20)/2=-12.0$ eV for the same atoms, so SnO does not form and tin metal sets the metal-rich limit.

Let the molecule be overbound by 1 eV, $\delta=-1$ eV, so that its computed energy is $-11$ eV. At the oxygen-rich limit,

$$E_f=8.5-5.0=3.5\ \text{eV}\quad\text{becomes}\quad 8.5-5.5=3.0\ \text{eV}.$$

At the metal-rich limit $\mu_{\rm O}=(-20+4)/2=-8.0$ eV, and $E_f=0.5$ eV in both cases. In the relative form, the correct energies give $-5.0-3.0=-8.0$ eV. The erroneous ones give $\Delta H=-5$ eV and $-5.5-2.5=-8.0$ eV.

## When the cancellation is lost, and how to use it

Suppose the measured formation energy, $-6$ eV here, is combined with the computed molecule. The compensating shift of $\Delta H$ is then missing, and the metal-rich result becomes $8.5-5.5-3.0=0.0$ eV. The full error $\delta/2=-0.5$ eV has returned.

The measured value helps if it is used in the other direction, starting from the solids:

$$\mu_{\rm O}^{\rm rich}=\mu_{\rm O}^{\rm poor}-\frac{\Delta H_{\rm meas}}{y}=-8.0+3.0=-5.0\ \text{eV}.$$

This restores $E_f=3.5$ eV at the oxygen-rich limit. The measured enthalpy must first be reduced to the same static energies as the computed ones, and whatever net error the solids leave at the metal-rich limit is now carried to the oxygen-rich limit as well.

The errors of the solids do not cancel in general. If $D$, $E_{\rm ox}$ and $E_{\rm M}$ are wrong by $\varepsilon_D$, $\varepsilon_{\rm ox}$ and $\varepsilon_{\rm M}$, the two formulas give

$$\delta E_f^{\rm rich}=\varepsilon_D+\frac{\delta}{2},\qquad \delta E_f^{\rm poor}=\varepsilon_D+\frac{\varepsilon_{\rm ox}-x\varepsilon_{\rm M}}{y}.$$

One kind of solid error is equivalent to a molecular one. Let every oxygen atom in the oxide be too high by $c$. Then $\varepsilon_{\rm ox}=yc$, and $\varepsilon_D=-c$ because the vacancy cell has one oxygen atom fewer. With a correct molecule and metal, the errors are $-c$ at the oxygen-rich limit and $-c+c=0$ at the metal-rich limit. This is the pattern of a molecular error $\delta=-2c$. What matters is the energy of oxygen in the molecule relative to oxygen in the oxide.

A wrong $\Delta H$ does not by itself reveal which case holds. If $E_{{\rm SnO}_2}$ were 1 eV too high and $D$ correct, $\Delta H$ would again come out as $-5$ eV, but the oxygen-rich limit would be right and the metal-rich limit wrong. With tin metal still at the boundary, the metal-rich error would be $+0.5$ eV. With SnO at $-11.9$ eV it would be larger, because SnO would now appear stable and set the boundary at $\mu_{\rm O}=-19+11.9=-7.1$ eV. The error would then be $+0.9$ eV.

The phases at the boundary matter too. Suppose SnO had the energy $-12.4$ eV and were stable. The metal-rich limit of SnO$_2$ would then be set by SnO + O → SnO$_2$, with $\mu_{\rm O}=-20+12.4=-7.6$ eV and $E_f=0.9$ eV. This still contains no O$_2$. The same boundary is the oxygen-rich limit of SnO, so for that oxide the molecular error would be absent even there. The shift $\delta/2$ belongs to a boundary set by O$_2$ gas.

## A furnace at 900 K

For an ideal gas at temperature $T$ and pressure $p$, the chemical potential per molecule is the static energy plus $-k_BT\ln(z/N)$, where $z$ is the partition function of one molecule and $N$ the number of molecules. With volume per molecule $k_BT/p$, and half of the result assigned to each atom,

$$\mu_{\rm O}(T,p)=\frac12\left[E_{{\rm O}_2}+\frac{\hbar\omega}{2}+k_BT\ln\frac{p\lambda^3}{k_BT}-k_BT\ln\frac{3k_BT}{2B}+k_BT\ln\left(1-e^{-\hbar\omega/k_BT}\right)\right].$$

Here $\lambda=h/\sqrt{2\pi mk_BT}$ for molecular mass $m$, and $B=\hbar^2/2I$ for moment of inertia $I$. The 3 counts the spin states of the triplet molecule. The 2 arises because half of the rotational levels are absent. With a mass of 32 u, a bond length of 0.12 nm and $\hbar\omega=0.2$ eV, all rough, the thermal and zero-point terms add $-0.923$ eV to $\mu_{\rm O}$ at 900 K and 760 Torr. The vacancy then costs $3.5-0.923=2.58$ eV, or 2.08 eV with the erroneous molecule.

Pressure enters $\mu_{\rm O}$ as $\tfrac12k_BT\ln p$. An energy error $\delta/2$ therefore acts like a change from $p$ to $p'$ with $\tfrac12k_BT\ln(p'/p)=\delta/2$, or

$$p'=p\,e^{\delta/k_BT}.$$

With $k_BT=0.0776$ eV the factor is $1/(4.0\times10^5)$. The calculation treats a furnace at 760 Torr as one at $1.9\times10^{-3}$ Torr.

The pressure at which the oxide decomposes into metal and gas follows from $\mu_{\rm O}(T,p_d)=\mu_{\rm O}^{\rm poor}$. The right side is free of $\delta$ and the left is not, so $p_d$ is multiplied by $e^{-\delta/k_BT}$. With static energies for the solids it rises from about $4\times10^{-21}$ to $2\times10^{-15}$ Torr. These are equilibrium oxygen pressures over the solids. Real tin dioxide can also lose SnO vapour, so they do not tell whether a film survives in an open, pumped furnace. The metal-rich formation energy is immune to the error, but the pressure assigned to it is not.

For $n$ vacancies of equal energy on $N_s$ sites, minimising $nE_f-k_BT\ln\binom{N_s}{n}$ gives $n/(N_s-n)=e^{-E_f/k_BT}$, hence

$$\frac{n}{N_s}=\frac{1}{1+e^{E_f/k_BT}}.$$

With $6\times10^{22}$ oxygen sites per cm$^3$, the furnace density of neutral vacancies is $2.2\times10^{8}$ cm$^{-3}$ for the correct molecule and $1.4\times10^{11}$ cm$^{-3}$ for the overbound one. The ratio is $e^{-\delta/2k_BT}\approx630$, since both are dilute. At the metal-rich limit both calculations give $9.5\times10^{19}$ cm$^{-3}$, a site fraction of 0.16%.

In an amorphous film each site $i$ has its own $D_i$. In the furnace, where O$_2$ gas sets $\mu_{\rm O}$, every formation energy $D_i+\mu_{\rm O}$ still shifts by the same $\delta/2$, so the total density changes by the same factor as long as every site that contributes is rarely vacant. A low total density does not ensure this, because a few sites with very low $D_i$ may be vacant most of the time in both calculations. The factor is then smaller.

## Cell size and charge

The error $\delta/2$ belongs to the one atom removed. Enlarging the supercell does not reduce it, and extrapolation to infinite size retains it.

A charged vacancy adds a term that does depend on size. In a cubic cell of length $L$ and relative permittivity $\varepsilon_r$, the charge $qe$ interacts with its periodic images and the neutralising background. To leading order this lowers the computed energy by

$$\frac{q^2\alpha e^2}{8\pi\varepsilon_0\varepsilon_rL},\qquad \alpha=2.837,$$

where $\alpha$ comes from an Ewald sum. For $q=2$, $\varepsilon_r=10$ and $L=0.95$ nm the term is 0.86 eV. It is part of $D$, so it is the same at both limits, and doubling $L$ halves it. At a fixed Fermi level a charged vacancy has the same molecular shift as a neutral one: $\delta/2$ with O$_2$ gas as the reservoir, and zero at the metal-rich limit. If $2+$ vacancies supply the electrons themselves, the Fermi level moves with their number. The electron density then goes as $e^{E_F/k_BT}$ and the vacancy density as $e^{-2E_F/k_BT}$, so neutrality changes the furnace factor from $e^{-\delta/2k_BT}\approx630$ to $e^{-\delta/6k_BT}\approx9$.

## How the model compares with a real film

The formation energy of $-6$ eV and the vacancy cost of a few eV are rough values for tin dioxide. The PBE functional overbinds O$_2$ relative to free atoms by roughly 1 eV. That is not $\delta$ itself, which is relative to oxygen in the oxide, but it makes 1 eV a reasonable size to study.

At 900 K tin is liquid. A heat of fusion of 0.07 eV per atom and a melting point of 500 K, both rough, raise the metal-rich $\mu_{\rm O}$ by $\tfrac12(0.07)(900/500-1)=0.03$ eV. Treating lattice vibrations as oscillators, with assumed quanta of 50 meV in the oxide and 12 meV in tin, raises it by a further 0.07 eV. This is a small difference of larger terms, and a change of 5 meV in the oxide quantum moves it by nearly 0.04 eV. The three modes lost with the oxygen atom add 0.10 eV to $D$ if all other modes keep their frequencies. Softer modes around the vacancy could offset some or all of this. Without such softening, the three terms together lift the metal-rich $E_f$ from 0.5 to about 0.7 eV and lower the density there about twelvefold. None of them depends on $\delta$. They assume that tin still sets the metal-rich limit. SnO was unstable by only 0.1 eV in the static energies, and its own vibrations, not included here, could make it stable at 900 K. With the quanta above this needs an SnO quantum below about 27 meV. With all three quanta fitted to room-temperature entropies, SnO stays unstable by about 0.04 eV, so the model does not settle the point. Suppose it were stable. SnO would then set the limit, at a higher $\mu_{\rm O}$ but still without O$_2$. The 0.10 eV in $D$ applies in the furnace too, where it would lower both densities by a factor of about 3.5 and leave their ratio unchanged.

The neutral state was assumed. For a fixed $10^{18}$ electrons per cm$^3$ with effective mass 0.3 of the free mass, the Fermi level lies $0.236$ eV below the conduction band. Leave out the singly charged state for now. Its electrons are few compared with those of the $2+$ state only if, where the energies of the other two cross, it lies above them by several $k_BT$ more than the distance from that crossing up to the Fermi level. If it lies lower it can supply most of the vacancy electrons, and their number must be checked against the assumed density. If the level between the neutral and $2+$ states lies 0.7 eV below the band, the ratio of doubly charged to neutral vacancies is $e^{-2(0.700-0.236)/k_BT}\approx6\times10^{-6}$. At a depth of 0.5 eV it is $1\times10^{-3}$. With the static-energy density of $9.5\times10^{19}$ cm$^{-3}$, metal-rich vacancies would then supply about $2\times10^{17}$ electrons per cm$^3$, a fifth of the assumed density. With the twelvefold lower density they would supply about 2% of it. The singly charged state can change this greatly. Suppose all three states had equal energy at the crossing, and the singly charged one counted twice for the two spins of its unpaired electron. The static-energy density and a depth of 0.5 eV would then give about $6.6\times10^{18}$ electrons per cm$^3$ at the same Fermi level, more than was assumed. Where the share is not small, the Fermi level should be solved for together with the vacancies.

The densities also assume equilibrium, which a real film need not reach. A short anneal may leave the vacancy content set by deposition. With the correct molecule, the model's furnace and metal-rich densities of neutral vacancies differ by more than eleven powers of ten, which shows how much can depend on the oxygen supply the film last equilibrated with. Correcting the O$_2$ energy does not repair that assumption.
